# Coulomb against cyclotron energy in GaAs at ten tesla

## The form of the answer from units

Electrons confined to a plane in a perpendicular magnetic field $B$ have two competing energies: their mutual repulsion and the spacing of their Landau levels. Let $m$ be the band mass and $\epsilon$ the static relative permittivity of the host crystal, and write

$$q^2\equiv\frac{e^2}{4\pi\epsilon_0\epsilon},$$

so that two electrons a distance $r$ apart repel with energy $q^2/r$. Consider a nonrelativistic, ideally thin layer with a parabolic band, and leave the electron density aside until later. The available quantities are then $q^2$, $m$, $\hbar$ and the product $eB$.

The ratio sought, $\kappa$, is a Coulomb energy over an energy that does not involve the repulsion, so it contains one power of $q^2$:

$$\kappa\sim q^2\,m^{\alpha}\,\hbar^{\beta}\,(eB)^{\gamma}.$$

The units are kg m³ s⁻² for $q^2$, kg m² s⁻¹ for $\hbar$ and kg s⁻¹ for $eB$. For $\kappa$ to be a pure number, three conditions must hold:

- metres: $3+2\beta=0$, so $\beta=-3/2$;
- seconds: $-2-\beta-\gamma=0$, so $\gamma=-1/2$;
- kilograms: $1+\alpha+\beta+\gamma=0$, so $\alpha=1$.

Hence

$$\kappa\sim\frac{m\,q^2}{\hbar^{3/2}(eB)^{1/2}}\propto B^{-1/2}.$$

Units fix the exponent but not the numerical prefactor.

## The estimate

The length formed from $\hbar$ and $eB$ is the magnetic length $l=\sqrt{\hbar/eB}$. Take as Coulomb scale the repulsion at this distance, $E_C=q^2/l$, and as kinetic scale the cyclotron energy $\hbar\omega_c=\hbar eB/m$. Because $eB=\hbar/l^2$, the latter is also $\hbar^2/(ml^2)$. Therefore

$$\kappa\equiv\frac{E_C}{\hbar\omega_c}=\frac{q^2}{l}\,\frac{ml^2}{\hbar^2}=\frac{l}{a^*},\qquad a^*=\frac{\hbar^2}{mq^2}.$$

Here $a^*$ is the effective Bohr radius, which does not depend on the field. The ratio compares the size of a cyclotron orbit with the size at which kinetic and Coulomb energies balance without a field.

For GaAs take the rough values $m=0.067\,m_e$ and $\epsilon=12.9$. At 10 T the magnetic length is 8.113 nm. With $e^2/4\pi\epsilon_0=1440$ meV nm and $\hbar e/m_e=0.1158$ meV/T,

$$E_C=\frac{1440}{12.9\times8.113}=13.76\ \text{meV},\qquad
\hbar\omega_c=\frac{0.1158\times10}{0.067}=17.28\ \text{meV}.$$

So

$$\kappa=\frac{13.76}{17.28}=0.80,$$

and the lengths give the same value, $8.113/10.19=0.80$.

The energies grow at different rates, $E_C\propto B^{1/2}$ and $\hbar\omega_c\propto B$, which is why a stronger field lowers the ratio only slowly. Four times the field halves the ratio: it is 1.59 at 2.5 T, 0.80 at 10 T and, with the same constants, 0.40 at 40 T. Setting $l=a^*\kappa_0$ gives the field for a chosen ratio,

$$B(\kappa_0)=\frac{\hbar}{e\,a^{*2}\kappa_0^2}.$$

The scales are equal at 6.34 T. A ratio of 0.1 would formally need 634 T, where $\hbar\omega_c$ would be about 1.1 eV, comparable with the band gap of roughly 1.5 eV. The parabolic band has lost its meaning there, so in GaAs this model offers no usable field at which $\kappa$ is very small.

## Landau levels and their capacity

Projection means keeping the states of one Landau level and discarding the rest. To see what $\kappa$ says about it, start from one electron of charge $-e$, with $H=(\mathbf p+e\mathbf A)^2/2m$ and $\mathbf A=(0,Bx,0)$. Since $H$ does not contain $y$, put $\psi=e^{iky}\phi(x)$. Then $p_y+eBx$ becomes $\hbar(k+x/l^2)$, and

$$H=\frac{\hbar^2}{2m}\left[-\frac{d^2}{dx^2}+\frac{(x-x_0)^2}{l^4}\right],\qquad x_0=-kl^2.$$

Because $\hbar^2/(ml^4)=m\omega_c^2$, this is a harmonic oscillator of frequency $\omega_c$ centred at $x_0$. Its energies are $(n+\tfrac12)\hbar\omega_c$.

In a sample of sides $L_x$ and $L_y$, periodic along $y$, $k$ comes in steps of $2\pi/L_y$ and the centres in steps of $2\pi l^2/L_y$. The width $L_x$ holds $L_xL_y/(2\pi l^2)$ of them, so each level has $1/(2\pi l^2)$ states per area and spin. At filling factor $\nu$ the density is $\nu/(2\pi l^2)$.

## Two electrons: the controlled version

Two electrons can be treated without assuming that $\kappa$ is small. Choose $\mathbf A(\mathbf r)=\tfrac B2(-y,x)$, which is linear in $\mathbf r$. With $\mathbf R=(\mathbf r_1+\mathbf r_2)/2$, $\mathbf r=\mathbf r_1-\mathbf r_2$ and conjugate momenta $\mathbf P,\mathbf p$,

$$\mathbf p_{1,2}+e\mathbf A(\mathbf r_{1,2})=\mathbf X\pm\mathbf Y,\quad
\mathbf X=\tfrac12\mathbf P+e\mathbf A(\mathbf R),\quad \mathbf Y=\mathbf p+\tfrac e2\mathbf A(\mathbf r).$$

In the sum of the two squares the cross terms cancel, leaving $2\mathbf X^2+2\mathbf Y^2$. Division by $2m$ gives $H=\mathbf X^2/m+\mathbf Y^2/m+q^2/r$. The repulsion affects the relative motion alone.

Assume equal spins. The orbital function must then change sign when $\mathbf r\to-\mathbf r$, so the relative angular momentum is odd. Take the angular factor $e^{-i\theta}$, magnitude one. The angular component of $\mathbf Y$ is $-\hbar/r+eBr/4$, and the relative Hamiltonian is

$$H_{\rm rel}=\frac{\hbar^2}{m}\left[-\partial_r^2-\frac1r\partial_r+\left(\frac1r-\frac r{4l^2}\right)^2\right]+\frac{q^2}{r}.$$

Measured in units of $l$ and $\hbar\omega_c$, its last term is $\kappa/(r/l)$ and no other parameter remains. Systems with equal $\kappa$ thus have equal scaled pair spectra.

**States without repulsion.** Let $x$ now denote $r^2/4l^2$. Then $r\partial_r=2x\,\partial_x$, and the kinetic part becomes

$$\frac{H_0}{\hbar\omega_c}=-\frac{d}{dx}x\frac{d}{dx}+\frac{(1-x)^2}{4x}.$$

Write the radial function as $f=gw$ with $g=\sqrt x\,e^{-x/2}$, for which $xg'=g(1-x)/2$. Two differentiations give

$$(xf')'=g\left[xw''+(2-x)w'-\tfrac12w+\frac{(1-x)^2}{4x}w\right].$$

The last term cancels the potential, so energy $(n+\tfrac12)\hbar\omega_c$ requires $xw''+(2-x)w'+nw=0$. The polynomial solutions are

$$w_n=\frac{e^x}{n!\,x}\frac{d^n}{dx^n}\left(x^{n+1}e^{-x}\right).$$

To verify this, note that $F=x^{n+1}e^{-x}$ obeys $xF'=(n+1-x)F$. Differentiating $n+1$ times shows that $G=F^{(n)}$ obeys $xG''+xG'+(n+1)G=0$; inserting $G\propto xe^{-x}w$ returns the equation for $w$.

Since $r\,dr\propto dx$, the normalization integral is $\int_0^\infty xe^{-x}w_n^2dx$. Insert the derivative formula for one factor and integrate by parts $n$ times. The $n$th derivative of the other factor is $(-1)^n$, because its leading coefficient is $(-1)^n/n!$. The result is $(n+1)!/n!=n+1$.

**Projected energy.** The lowest state has $w_0=1$ and radial probability proportional to $r^3e^{-r^2/4l^2}dr$. Its mean repulsion is

$$V_{00}=q^2\frac{\int_0^\infty r^2e^{-r^2/4l^2}dr}{\int_0^\infty r^3e^{-r^2/4l^2}dr}
=q^2\frac{2\sqrt\pi\,l^3}{8l^4}=\frac{\sqrt\pi}{4}E_C.$$

At 10 T this is $0.4431\times13.76=6.10$ meV, or 0.35 of the cyclotron energy. Direct numerical solution of the radial equation at 2.5, 10 and 40 T gave a ratio of projected repulsion to level spacing with logarithmic slope $-0.5000$, in agreement with the argument from units.

**Coupling to higher levels.** In the variable $x$ the repulsion is $E_C/(2\sqrt x)$. With the normalization just found,

$$V_{0n}=\frac{E_C}{2\sqrt{n+1}}\int_0^\infty x^{1/2}e^{-x}w_n\,dx.$$

Insert the formula for $w_n$ and integrate by parts $n$ times; the boundary terms vanish as $x^{3/2}$ at the origin and exponentially at infinity. The derivatives fall on $x^{-1/2}$ and produce $(-1)^n(\tfrac12)_nx^{-1/2-n}$, where $(\tfrac12)_n=\tfrac12\cdot\tfrac32\cdots(n-\tfrac12)$. The signs cancel, and the remaining integral is $\int_0^\infty x^{1/2}e^{-x}dx=\sqrt\pi/2$. Thus

$$V_{0n}=\frac{\sqrt\pi}{4}E_C\,\frac{(\frac12)_n}{n!\sqrt{n+1}}.$$

Level $n$ lies $n\hbar\omega_c$ above the lowest. Second-order perturbation theory gives the energy shift, and the squared first-order amplitudes give the leading probability $p$ of finding the pair's relative motion outside its lowest level:

$$\Delta E=-\sum_{n\ge1}\frac{V_{0n}^2}{n\hbar\omega_c}=-0.0328\,\kappa^2\hbar\omega_c,$$

$$p=\sum_{n\ge1}\frac{V_{0n}^2}{(n\hbar\omega_c)^2}=0.02775\,\kappa^2.$$

The coefficients are small because the couplings are small. The $n=1$ term contributes $(\pi/16)(1/8)=0.0245$ to each sum, most of the total.

## Comparing the estimate with the pair

At 10 T, second order gives

$$\Delta E=-0.0328\times0.796^2\times17.28\ \text{meV}=-0.36\ \text{meV},$$

and $p=1.8\%$. The full radial solution gives $-0.33$ meV and $1.6\%$. Second order therefore overstates the size of the shift by about 10% of the full value. The full shift is 5.4% of the projected repulsion.

A scale ratio of 0.8 thus goes with an admixture of less than 2% in this pair state. The figure depends strongly on the state: for opposite spins with relative angular momentum zero, the same $\kappa$ gives an admixture of about 9% and a shift of $-2.7$ meV on a projected repulsion of 12.2 meV. That small admixture does not prove that projection is equally good for a many-electron state: each electron there has several neighbours, and mixing can generate effective forces among three or more electrons. The pair result is not a bound on those effects.

The field dependence also depends on which quantity is asked about. At leading order $p\propto\kappa^2\propto1/B$. The second-order shift in meV is independent of field, since $\kappa^2\hbar\omega_c=mq^4/\hbar^2$; higher orders add a weak field dependence, the full shift being $-0.30$, $-0.33$ and $-0.34$ meV at 2.5, 10 and 40 T. Relative to the projected repulsion, the second-order shift varies as $\kappa$, hence as $B^{-1/2}$.

A second choice of Coulomb scale uses the mean electron spacing $d=1/\sqrt{\pi n_e}$, where $n_e$ is the density. From $n_e=\nu/(2\pi l^2)$ follows $d=l\sqrt{2/\nu}$. At $\nu=1/3$ and 10 T, $n_e=8.06\times10^{10}$ cm⁻² and $d=\sqrt6\,l=19.9$ nm. The repulsion at this distance is 5.62 meV, and its ratio to $\hbar\omega_c$ is 0.33. The prefactor has changed, but at fixed filling the exponent has not. If the density is held fixed instead, $d$ does not change with field and this second ratio falls as $1/B$. The inverse-square-root law thus refers to repulsion at the magnetic length, or at the mean spacing with filling held fixed.

## Another material

Since $\kappa=l/a^*$ and $a^*\propto\epsilon/m$, a heavier mass or weaker screening raises the ratio at a given field. InP, with rough values $m=0.080\,m_e$ and $\epsilon=12.5$, has

$$\kappa=0.796\times\frac{0.080}{0.067}\times\frac{12.9}{12.5}=0.98$$

at 10 T. It needs 15.2 T to reach the GaAs value of 0.80. At that field the pair's total interaction energy from the radial solution, in units of the level spacing, agreed with the GaAs result to within one part in a thousand, as the one-parameter Hamiltonian requires.

## What a real GaAs layer changes

A real layer has thickness. In a hard-wall well of width $w=20$ nm, the electrons have density $(2/w)\cos^2(\pi z/w)$ across the layer, and $1/r$ is replaced by the average of $1/\sqrt{r^2+(z-z')^2}$. The projected pair energy drops from 6.10 to 5.77 meV, or by 5.4%. This matches the percentage found for level mixing, but the thickness correction depends on $w$ and the planar mixing shift does not, so the match belongs to this choice of width. With hard walls the second subband lies 42 meV above the first. Finite barriers of roughly 250 meV, as in AlGaAs, let the electrons spread further: the spacing falls to about 30 meV, above $\hbar\omega_c$ but less than twice it, and the thickness correction rises to about 7%.

The band is also not quite parabolic. Model it by $E(1+\alpha E)=\varepsilon$, where $\varepsilon$ is the parabolic energy and $\alpha=(1-m/m_e)^2/E_g=0.573$ eV⁻¹ for a gap input $E_g=1.52$ eV. To first order $E=\varepsilon-\alpha\varepsilon^2$. For the lowest two Landau levels, $\varepsilon_1-\varepsilon_0=\hbar\omega_c$ and $\varepsilon_1+\varepsilon_0=2(E_1+\hbar\omega_c)$, with confinement energy $E_1=14.0$ meV. The spacing therefore shrinks by the fraction

$$2\alpha(E_1+\hbar\omega_c)=2\times0.573\times0.0313=3.6\%;$$

solving the quadratic gives 3.4%. This alone would raise $\kappa$ from 0.80 to 0.82. For the pair ratio, thickness and nonparabolicity act in opposite directions. In this hard-wall, isotropic two-band model they together lower it by about 2% and steepen its logarithmic slope near 10 T from $-0.50$ to about $-0.52$. The net figure is a difference of two model-dependent corrections. The real GaAs band has somewhat larger and anisotropic fourth-order terms, which can raise the loss of spacing to about 5% and nearly cancel the hard-wall thickness effect, so the net change is uncertain by about its own size.

Other energies are smaller. At 0.1 K the thermal energy is 0.009 meV. A rough mobility of $10^6$ cm²/Vs, with a quantum lifetime taken as one tenth of the transport lifetime, gives a zero-field broadening $\hbar/\tau_q$ near 0.17 meV. A Landau level is wider than this: for short-range disorder of that strength its rms width is $\sqrt{\hbar\omega_c\,\hbar/(2\pi\tau_q)}\approx0.7$ meV at 10 T, well below the repulsion but above the mixing shift. The Zeeman energy, for a rough $g$ factor of magnitude 0.44, is about 0.25 meV. It is much smaller than the repulsion, so equal spins remain an assumption here and do not follow from the Zeeman energy alone.

Constant mass and static screening become doubtful as $\hbar\omega_c$ approaches the optical phonon energy, roughly 36 meV, which it meets near 21 T. The value of $\kappa$ quoted at 40 T is therefore an extrapolation of the model. At 10 T the cyclotron energy is about half the phonon energy, and the error from static screening has not been sized. Quoting the ratio as "about 0.8" suits the rough mass and permittivity used here, but only within the static-screening model; the numerical output lists further digits.

## Numbers as computed

```
GaAs band mass (rough): 0.067 m_e
GaAs relative permittivity (rough): 12.9
Field: 10.0 T
Magnetic length: 8.113 nm
Effective Bohr radius: 10.19 nm
Coulomb energy at one magnetic length: 13.76 meV
Cyclotron energy: 17.28 meV
Ratio kappa: 0.796
kappa at 2.5 T: 1.593
kappa at 5.0 T: 1.126
kappa at 10.0 T: 0.796
kappa at 20.0 T: 0.563
kappa at 40.0 T: 0.398
Log-log slope from radial solutions: -0.5000
Field for kappa = 1: 6.34 T
Field for kappa = 0.1 (formal): 634 T
Cyclotron energy there (formal): 1096 meV
GaAs band gap (rough): 1520 meV
Filling factor: 0.3333
Electron density: 8.060e+10 cm^-2
Mean spacing 1/sqrt(pi n): 19.87 nm
Coulomb energy at mean spacing: 5.62 meV
That energy / cyclotron energy: 0.325
Pair coefficient sqrt(pi)/4: 0.4431
Projected pair energy, M=1: 6.097 meV
Second-order shift coefficient: 0.03276
Second-order admixture coefficient: 0.02775
Mixing shift, second order: -0.359 meV
Mixing shift, full radial solution: -0.327 meV
Full shift / projected energy: -5.36 %
Admixture, second order: 1.76 %
Admixture, full radial solution: 1.56 %
InP band mass (rough): 0.080 m_e
InP relative permittivity (rough): 12.5
InP kappa at 10 T: 0.981
InP field for same kappa as GaAs: 15.18 T
Well width: 20.0 nm
Pair energy with thickness: 5.770 meV
Thickness lowers pair energy by: 5.36 %
Well confinement energy: 14.03 meV
Spacing to second subband: 42.09 meV
Nonparabolicity alpha: 0.573 1/eV
Nonparabolicity lowers level gap by: 3.40 %
First-order estimate of that: 3.59 %
g factor magnitude (rough): 0.44
Zeeman energy: 0.255 meV
Temperature: 0.10 K
Thermal energy: 0.0086 meV
Mobility (rough): 1.0e+06 cm^2/Vs
Transport/quantum lifetime (rough): 10
Disorder broadening: 0.173 meV
Optical phonon energy (rough): 36.0 meV
Field where cyclotron energy meets it: 20.8 T
```
